# Parabolic temperature profile and mean rise of a self-heated suspended wire: a numerical check

```python
"""
Result under test: a suspended wire heated uniformly with total power P,
with fixed end temperatures, constant conductivity k and no side loss, has
  rise(x) = P x (L - x) / (2 k A L),   mean rise = P L / (12 k A).
L length, A cross-section, alpha temperature coefficient of resistance.
The rise is counted from the profile at zero power.
First-order corrections to the mean at fixed P are tested as well.
SI units inside, except microwatts in the boundary-value solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal

# Rough typical values for a platinum thin-film wire
length, width, thick = 10e-6, 300e-9, 40e-9
k_wire, resistivity, alpha = 30.0, 25e-8, 2.0e-3
T0, power, heat_cap = 300.0, 2.0e-6, 2.8e6
k_oxide, d_oxide = 1.4, 300e-9
k_gold, t_gold = 200.0, 200e-9
area = width * thick
perimeter = 2 * (width + thick)
R0 = resistivity * length / area
G = k_wire * area / length
mean0 = power / (12 * G)
peak0 = power / (8 * G)

# ---- Thermal resistor ladder: independent solution of the heat balance ----
N = 400
s = np.linspace(0, 1, N + 1)


def ladder(node_power, T_left=0.0, T_right=0.0):
    """Node temperatures of N equal thermal resistors in series."""
    g = G * N
    band = np.zeros((3, N - 1))
    band[0, 1:] = -g
    band[1] = 2 * g
    band[2, :-1] = -g
    rhs = np.array(node_power[1:-1], dtype=float)
    rhs[0] += g * T_left
    rhs[-1] += g * T_right
    inner = solve_banded((1, 1), band, rhs)
    return np.concatenate(([T_left], inner, [T_right]))


uniform = np.full(N + 1, power / N)
profile = ladder(uniform)
parabola = power * s * (1 - s) / (2 * G)
assert np.allclose(profile, parabola, rtol=1e-8, atol=1e-9)
mean_ladder = trapezoid(profile, s)
# trapezoid rule on a parabola: relative error 1/N^2 = 6e-6
assert abs(mean_ladder / mean0 - 1) < 2e-5
assert abs(profile.max() / peak0 - 1) < 1e-8
end_flow = G * N * profile[1] + 0.5 * power / N
assert abs(end_flow / (power / 2) - 1) < 1e-8

# Unequal end temperatures: rise counted from the zero-power profile
hot = ladder(uniform, 300.0, 320.0)
cold = ladder(0 * uniform, 300.0, 320.0)
assert abs(trapezoid(hot - cold, s) / mean0 - 1) < 2e-5

# Uneven sources: mean rise from the weight x(L-x)
lopsided = ladder(3 * s**2 * power / N)
weighted = quad(lambda u: 3 * u**2 * u * (1 - u), 0, 1)[0] * power / (2 * G)
assert abs(trapezoid(lopsided, s) / weighted - 1) < 1e-4
assert abs(weighted / mean0 - 1) > 0.05
point = np.zeros(N + 1)
point[N // 2] = power
mean_point = trapezoid(ladder(point), s)
assert abs(mean_point / (power / (8 * G)) - 1) < 1e-6

# Mean square of the parabola
square_ratio = trapezoid(profile**2, s) / mean_ladder**2
assert abs(square_ratio - 6 / 5) < 1e-4

# Resistance of slices in series, then conductivity recovered from it
mid = 0.5 * (profile[1:] + profile[:-1])
R_hot = np.sum(resistivity * (1 + alpha * mid) * length / N / area)
k_back = power * length * R0 * alpha / (12 * area * (R_hot - R0))
assert abs(k_back / k_wire - 1) < 1e-4


# ---- Full boundary-value problem with the neglected effects ----
def full_mean(a=0.0, b=0.0, emis=0.0, h_gas=0.0, R_end=0.0):
    """Mean rise at fixed total electrical power; a, b: slopes per kelvin
    of resistivity and conductivity; R_end: thermal resistance per end."""
    P, g, Re = power * 1e6, G * 1e6, R_end * 1e-6

    def rhs(x, y, q):
        rise, flow = y[0], y[1]
        radiated = emis * const.sigma * ((T0 + rise)**4 - T0**4)
        loss = 1e6 * perimeter * length * (radiated + h_gas * rise)
        return np.vstack([-flow / (g * (1 + b * rise)),
                          q[0] * (1 + a * rise) - loss, rise])

    def ends(ya, yb, q):
        return np.array([ya[0] + Re * ya[1], yb[0] - Re * yb[1], ya[2],
                         q[0] * (1 + a * yb[2]) - P])

    x = np.linspace(0, 1, 61)
    guess = np.vstack([P * x * (1 - x) / (2 * g), P * (x - 0.5), mean0 * x])
    sol = solve_bvp(rhs, ends, x, guess, p=[P], tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[2, -1]


# ---- End resistance: pad film cooled through the oxide below it ----
def pad_resistance(sheet):
    """Half-disc sheet model: numerical solution and logarithmic estimate.
    It leaves out the spreading inside r = width/2 and, under gold, the
    climb of heat from the platinum into the gold, so it underestimates
    the end resistance. A 3D solution with ideal interfaces gives about
    0.09 K/uW (gold pad, 2 % shift of the mean) and 0.54 K/uW (bare pad,
    12 % shift)."""
    heal = np.sqrt(sheet * d_oxide / k_oxide)
    a = width / 2
    u = np.linspace(np.log(a), np.log(30 * heal), 6001)
    du = u[1] - u[0]
    r = np.exp(u)
    n = len(u) - 2
    band = np.ones((3, n))
    band[1] = -2 - (du * r[1:-1] / heal)**2
    rhs = np.zeros(n)
    rhs[0] = -1.0
    rise = np.concatenate(([1.0], solve_banded((1, 1), band, rhs), [0.0]))
    heat = np.pi * k_oxide / d_oxide * trapezoid(rise * r**2, u)
    return 1 / heat, np.log(heal / a) / (np.pi * sheet), heal


R_gold, R_gold_log, heal_gold = pad_resistance(k_gold * t_gold)
R_bare, R_bare_log, heal_bare = pad_resistance(k_wire * thick)
# the logarithm is an estimate, good when the healing length >> width
assert abs(R_gold_log / R_gold - 1) < 0.10
assert abs(R_bare_log / R_bare - 1) < 0.25

# ---- Gas cooling, free-molecular, full accommodation, nitrogen ----
mass = 28.0 * const.atomic_mass
v_mean = np.sqrt(8 * const.k * T0 / (np.pi * mass))
h_per_pa = 0.75 * v_mean / T0
c1 = quad(lambda c: c * np.exp(-c * c), 0, 10)[0]
c3 = quad(lambda c: c**3 * np.exp(-c * c), 0, 10)[0]
c5 = quad(lambda c: c**5 * np.exp(-c * c), 0, 10)[0]
hits = np.sqrt(2 * const.k * T0 / mass) * c1 / np.sqrt(np.pi)
hits /= const.k * T0          # molecules per area, time and pascal
h_direct = hits * const.k * (c5 / c3 + 1)   # translation plus rotation
assert abs(h_direct / h_per_pa - 1) < 1e-6
h_one_percent = 0.01 * 10 * k_wire * area / (perimeter * length**2)
p_one_percent = h_one_percent / h_per_pa

# ---- First-order corrections, each against the full solution ----
k_slope = 1 / T0 - alpha      # from k proportional to T / resistivity


def k_ratio(T):
    return (T / T0) / (1 + alpha * (T - T0))


assert abs((k_ratio(T0 + 0.01) - k_ratio(T0 - 0.01)) / 0.02 - k_slope) < 1e-7
h_rad = 4 * const.sigma * T0**3
d_res = alpha * mean0 / 5
d_k = -0.6 * k_slope * mean0
d_rad = -h_rad * perimeter * length**2 / (10 * k_wire * area)
d_gold = 6 * R_gold * G
d_bare = 6 * R_bare * G
assert abs(full_mean() / mean0 - 1) < 1e-7
cases = [(d_res, dict(a=alpha)), (d_k, dict(b=k_slope)),
         (d_rad, dict(emis=1.0)), (-0.01, dict(h_gas=h_one_percent)),
         (d_gold, dict(R_end=R_gold)), (d_bare, dict(R_end=R_bare))]
for predicted, effect in cases:
    found = full_mean(**effect) / mean0 - 1
    # next order in the small parameters is at most a few per cent
    assert abs(found / predicted - 1) < 0.05, (effect, found, predicted)

# ---- Simulated experiment: slopes, radiation and half-disc ends together ----
common = dict(a=alpha, b=k_slope, emis=1.0)
mean_gold = full_mean(R_end=R_gold, **common)
mean_bare = full_mean(R_end=R_bare, **common)
sum_gold = d_res + d_k + d_rad + d_gold
sum_bare = d_res + d_k + d_rad + d_bare
assert abs(mean_gold / mean0 - 1 - sum_gold) < 2e-4
assert abs(mean_bare / mean0 - 1 - sum_bare) < 2e-3


def apparent_k(mean_rise):
    dR = R0 * alpha * mean_rise
    return power * length * R0 * alpha / (12 * area * dR)


# ---- Settling time from the slowest mode ----
tau = length**2 * heat_cap / (np.pi**2 * k_wire)
rate = eigh_tridiagonal(np.full(N - 1, 2.0), np.full(N - 2, -1.0),
                        eigvals_only=True, select='i', select_range=(0, 0))[0]
rate *= k_wire / heat_cap * (N / length)**2
assert abs(rate * tau - 1) < 1e-4

# ---- Wiedemann-Franz value for the chosen resistivity ----
fermi = quad(lambda z: z * z / (4 * np.cosh(z / 2)**2), -40, 40)[0]
assert abs(fermi - np.pi**2 / 3) < 1e-7
k_wf = fermi * (const.k / const.e)**2 * T0 / resistivity

dR0 = R0 * alpha * mean0
current = np.sqrt(power / (R0 + dR0))
torr = const.torr

print(f"length                        {length*1e6:.1f} um")
print(f"width                         {width*1e9:.0f} nm")
print(f"thickness                     {thick*1e9:.0f} nm")
print(f"thermal conductivity          {k_wire:.1f} W/(m K)")
print(f"resistivity                   {resistivity*1e8:.1f} uOhm cm")
print(f"Wiedemann-Franz conductivity  {k_wf:.1f} W/(m K)")
print(f"alpha                         {alpha:.4f} 1/K")
print(f"base temperature              {T0:.0f} K")
print(f"power                         {power*1e6:.2f} uW")
print(f"cross-section                 {area*1e18:.0f} nm2")
print(f"conductance k A/L             {G*1e9:.1f} nW/K")
print(f"cold resistance               {R0:.1f} Ohm")
print(f"mean rise P L/(12 k A)        {mean0:.3f} K")
print(f"mean rise, resistor ladder    {mean_ladder:.3f} K")
print(f"peak rise                     {peak0:.3f} K")
print(f"mean rise, central point heat {mean_point:.3f} K")
print(f"mean square / squared mean    {square_ratio:.4f}")
print(f"resistance change             {dR0:.3f} Ohm")
print(f"current                       {current*1e6:.1f} uA")
print(f"current density               {current/area*1e-10:.2f} MA/cm2")
print(f"settling time                 {tau*1e6:.2f} us")
print(f"oxide thickness               {d_oxide*1e9:.0f} nm")
print(f"oxide conductivity            {k_oxide:.1f} W/(m K)")
print(f"gold thickness                {t_gold*1e9:.0f} nm")
print(f"gold conductivity             {k_gold:.0f} W/(m K)")
print(f"heat capacity per volume      {heat_cap*1e-6:.1f} MJ/(m3 K)")
print(f"healing length, gold pad      {heal_gold*1e6:.2f} um")
print(f"healing length, bare pad      {heal_bare*1e6:.2f} um")
print(f"half-disc resistance, gold    {R_gold*1e-6:.4f} K/uW")
print(f"  logarithmic estimate        {R_gold_log*1e-6:.4f} K/uW")
print(f"half-disc resistance, bare    {R_bare*1e-6:.3f} K/uW")
print(f"  logarithmic estimate        {R_bare_log*1e-6:.3f} K/uW")
print(f"slope of conductivity b       {k_slope:.5f} 1/K")
print(f"radiation coefficient         {h_rad:.2f} W/(m2 K)")
print("relative changes of the mean rise (pad ends: half-disc model):")
print(f"  resistivity slope           {100*d_res:+.3f} %")
print(f"  conductivity slope          {100*d_k:+.3f} %")
print(f"  radiation, emissivity 1     {100*d_rad:+.4f} %")
print(f"  ends, gold pad              {100*d_gold:+.3f} %")
print(f"  ends, bare pad              {100*d_bare:+.2f} %")
print(f"  sum, gold pad               {100*sum_gold:+.3f} %")
print(f"  full solution, gold pad     {100*(mean_gold/mean0-1):+.3f} %")
print(f"  sum, bare pad               {100*sum_bare:+.2f} %")
print(f"  full solution, bare pad     {100*(mean_bare/mean0-1):+.2f} %")
print(f"gas coefficient for 1 % drop  {h_one_percent:.0f} W/(m2 K)")
print(f"mean speed of nitrogen        {v_mean:.0f} m/s")
print(f"nitrogen pressure for 1 %     {p_one_percent/torr:.2f} Torr")
print(f"apparent k, half-disc, gold   {apparent_k(mean_gold):.2f} W/(m K)")
print(f"apparent k, half-disc, bare   {apparent_k(mean_bare):.2f} W/(m K)")
print("checks complete")
```

Printed output:

```
length                        10.0 um
width                         300 nm
thickness                     40 nm
thermal conductivity          30.0 W/(m K)
resistivity                   25.0 uOhm cm
Wiedemann-Franz conductivity  29.3 W/(m K)
alpha                         0.0020 1/K
base temperature              300 K
power                         2.00 uW
cross-section                 12000 nm2
conductance k A/L             36.0 nW/K
cold resistance               208.3 Ohm
mean rise P L/(12 k A)        4.630 K
mean rise, resistor ladder    4.630 K
peak rise                     6.944 K
mean rise, central point heat 6.944 K
mean square / squared mean    1.2000
resistance change             1.929 Ohm
current                       97.5 uA
current density               0.81 MA/cm2
settling time                 0.95 us
oxide thickness               300 nm
oxide conductivity            1.4 W/(m K)
gold thickness                200 nm
gold conductivity             200 W/(m K)
heat capacity per volume      2.8 MJ/(m3 K)
healing length, gold pad      2.93 um
healing length, bare pad      0.51 um
half-disc resistance, gold    0.0247 K/uW
  logarithmic estimate        0.0236 K/uW
half-disc resistance, bare    0.400 K/uW
  logarithmic estimate        0.323 K/uW
slope of conductivity b       0.00133 1/K
radiation coefficient         6.12 W/(m2 K)
relative changes of the mean rise (pad ends: half-disc model):
  resistivity slope           +0.185 %
  conductivity slope          -0.370 %
  radiation, emissivity 1     -0.0116 %
  ends, gold pad              +0.534 %
  ends, bare pad              +8.64 %
  sum, gold pad               +0.337 %
  full solution, gold pad     +0.333 %
  sum, bare pad               +8.45 %
  full solution, bare pad     +8.39 %
gas coefficient for 1 % drop  529 W/(m2 K)
mean speed of nitrogen        476 m/s
nitrogen pressure for 1 %     3.33 Torr
apparent k, half-disc, gold   29.90 W/(m K)
apparent k, half-disc, bare   27.68 W/(m K)
checks complete
```
